# Mapping escape times from high to low temperature in accelerated dynamics: verification in Python

```python
"""
Temperature-accelerated dynamics (TAD).
Result under test: if path i has rate k_i(T) = nu_i exp(-E_i/kT), its first
escape time at T_high, multiplied by exp[E_i(1/kT_low - 1/kT_high)], has the
escape-time law of T_low; the smallest mapped time over all paths is the
low-temperature escape. The high-temperature run may stop at
t_stop = (L/nu_min) (nu_min s/L)^(T_low/T_high), L = ln(1/delta),
where s is the shortest mapped time so far, nu_min a lower bound on all
prefactors, and delta the allowed chance of missing any one path.
Model: adatom of mass m on a square lattice of spacing a, q = 2 pi/a,
V = (E/2)(2-cos qx-cos qy) + C(1-cos qx)(1-cos qy), hop barrier E.
Internal units: eV, angstrom, ps, K. Catalogue rates are in 1/s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit
from scipy.stats import kstest

rng = np.random.default_rng(12345)
kB = const.k / const.e
hbar = const.hbar / const.e * 1e12
mass_u = 63.5
mass = mass_u * const.atomic_mass * 1e4 / const.e   # eV ps^2 / angstrom^2
a, E_hop, C = 2.56, 0.50, 0.10
q = 2 * np.pi / a
T_low, T_high = 300.0, 600.0
beta_low, beta_high = 1 / (kB * T_low), 1 / (kB * T_high)
d_beta = beta_low - beta_high


def potential(x, y):
    cx, cy = np.cos(q * x), np.cos(q * y)
    return E_hop / 2 * (2 - cx - cy) + C * (1 - cx) * (1 - cy)


def hessian_eigenvalues(x, y, h=1e-3):
    v = potential
    xx = (v(x + h, y) - 2 * v(x, y) + v(x - h, y)) / h**2
    yy = (v(x, y + h) - 2 * v(x, y) + v(x, y - h)) / h**2
    xy = (v(x + h, y + h) - v(x + h, y - h)
          - v(x - h, y + h) + v(x - h, y - h)) / (4 * h**2)
    return np.linalg.eigvalsh([[xx, xy], [xy, yy]])


# Harmonic prefactor from numerical curvatures, against its closed form.
curv_min = hessian_eigenvalues(0.0, 0.0)
curv_sad = hessian_eigenvalues(a / 2, 0.0)
assert curv_min[0] > 0 and curv_sad[0] < 0 < curv_sad[1]
omega_min = np.sqrt(curv_min / mass)
omega_sad = np.sqrt(curv_sad[1] / mass)
omega_bar = np.sqrt(-curv_sad[0] / mass)
nu_hop = np.prod(omega_min) / omega_sad / (2 * np.pi)
nu_closed = np.sqrt(E_hop / (2 * mass)) / a / np.sqrt(1 + 4 * C / E_hop)
assert abs(nu_hop / nu_closed - 1) < 1e-4


def flux_rate(T):
    """Rate through one cell edge from the flux definition, by quadrature."""
    n = 400
    u = ((np.arange(n) + 0.5) / n - 0.5) * a
    h = a / n
    line = np.exp(-potential(a / 2, u) / (kB * T)).sum() * h
    area = np.exp(-potential(u[:, None], u[None, :]) / (kB * T)).sum() * h * h
    return np.sqrt(kB * T / (2 * np.pi * mass)) * line / area


def harmonic_rate(T):
    return nu_hop * np.exp(-E_hop / (kB * T))


def anharmonic_ratio(T):
    return flux_rate(T) / harmonic_rate(T)


# The harmonic error must vanish in proportion to temperature.
err_75, err_150 = anharmonic_ratio(75.0) - 1, anharmonic_ratio(150.0) - 1
assert abs(err_75) < 0.01 and 0.42 < err_75 / err_150 < 0.58
map_hop = np.exp(E_hop * d_beta)
flux_map = flux_rate(T_high) / flux_rate(T_low)
assert abs(flux_map / map_hop - 1) < 0.05

# Langevin dynamics: no rate law is assumed. An escape is counted when the
# adatom is well inside a neighbouring cell; it is then put back at the minimum.
friction, dt, walkers = 3.0, 0.02, 2000


def langevin(T, steps):
    v_th = np.sqrt(kB * T / mass)
    damp = np.exp(-friction * dt)
    kick = v_th * np.sqrt(1 - damp**2)
    pos = np.zeros((2, walkers))
    vel = v_th * rng.standard_normal((2, walkers))
    acc = np.zeros((2, walkers))
    first = np.full(walkers, np.inf)
    count = 0
    for step in range(1, steps + 1):
        vel += 0.5 * dt * acc
        pos += 0.5 * dt * vel
        vel *= damp
        vel += kick * rng.standard_normal((2, walkers))
        pos += 0.5 * dt * vel
        phase = q * pos
        cosine = np.cos(phase)
        acc = -q / mass * np.sin(phase) * (E_hop / 2 + C * (1 - cosine[::-1]))
        vel += 0.5 * dt * acc
        out = np.flatnonzero(np.abs(pos).max(axis=0) > 0.75 * a)
        if out.size:
            count += out.size
            first[out] = np.minimum(first[out], step * dt)
            pos[:, out] = 0.0
            acc[:, out] = 0.0
            vel[:, out] = v_th * rng.standard_normal((2, out.size))
    return count, count / (walkers * steps * dt), first


T_cool, T_hot = 700.0, 1000.0
count_cool, rate_cool, _ = langevin(T_cool, 20000)
count_hot, rate_hot, first_hot = langevin(T_hot, 6000)
dyn_ratio = rate_hot / rate_cool
dyn_map = np.exp(E_hop / kB * (1 / T_cool - 1 / T_hot))
dyn_error = dyn_ratio * np.sqrt(1 / count_cool + 1 / count_hot)
# Tolerance: counting noise plus anharmonic, recrossing and restart effects.
assert abs(dyn_ratio / dyn_map - 1) < 0.20
dyn_tst = rate_cool / (4 * harmonic_rate(T_cool))
assert 0.65 < dyn_tst < 1.1
t_mem = 40.0
surv_one = np.mean(first_hot > t_mem)
surv_next = np.mean(first_hot > 2 * t_mem) / surv_one
assert abs(surv_next - surv_one) < 0.07

# Competing paths: four hops and four exchanges.
E_ex, nu_ex = 0.70, 2e13
barriers = np.array([E_hop] * 4 + [E_ex] * 4)
prefactors = np.array([nu_hop * 1e12] * 4 + [nu_ex] * 4)
k_low = prefactors * np.exp(-beta_low * barriers)
k_high = prefactors * np.exp(-beta_high * barriers)
K_low, K_high = k_low.sum(), k_high.sum()
nu_min, delta = 1e12, 0.05
L = np.log(1 / delta)
assert nu_min <= prefactors.min()


def stop_time(s):
    return L / nu_min * (nu_min * s / L) ** (T_low / T_high)


# Stop time from its defining condition, solved numerically.
s_typ = 1 / K_low


def stop_condition(log_t):
    highest_barrier = (np.log(s_typ) - log_t) / d_beta
    return np.log(nu_min) + log_t - beta_high * highest_barrier - np.log(L)


t_root = np.exp(brentq(stop_condition, np.log(1e-15), 0.0, xtol=1e-12))
t_stop = stop_time(s_typ)
assert abs(t_root / t_stop - 1) < 1e-8
E_star = np.log(s_typ / t_stop) / d_beta

# Simulated basin-constrained run: successive escapes at T_high.
runs, length = 20000, 400
clock = np.cumsum(rng.exponential(1 / K_high, (runs, length)), axis=1)
path = rng.choice(8, size=(runs, length), p=k_high / K_high)
t_first = np.empty((runs, 8))
for i in range(8):
    seen = path == i
    assert seen.any(axis=1).all()
    t_first[:, i] = clock[np.arange(runs), seen.argmax(axis=1)]
mapped = t_first * np.exp(barriers * d_beta)
low_time = mapped.min(axis=1)
share_tad = np.mean(mapped.argmin(axis=1) >= 4)
share_low = k_low[4:].sum() / K_low
share_high = k_high[4:].sum() / K_high
assert abs(low_time.mean() * K_low - 1) < 0.03
assert kstest(low_time * K_low, "expon").pvalue > 1e-3
assert abs(share_tad - share_low) < 4 * np.sqrt(share_low / runs)

# Shortcut that maps only the first observed escape.
share_naive = np.mean(path[:, 0] >= 4)
naive_time = np.mean(clock[:, 0] * np.exp(barriers[path[:, 0]] * d_beta))
naive_formula = np.sum(k_high / K_high * np.exp(barriers * d_beta)) / K_high
assert abs(naive_time / naive_formula - 1) < 0.08
assert abs(share_naive - share_high) < 0.015
assert share_naive > 10 * share_low and naive_time * K_low > 2

# The same runs ended by the stopping rule. With these paths a wrong winner
# needs a shortest mapped time so far above about 20 mean low-T waits, so a
# count of zero is expected and does not test the rule; the stress case does.
order = np.argsort(t_first, axis=1)
t_sorted = np.take_along_axis(t_first, order, axis=1)
best = np.minimum.accumulate(np.take_along_axis(mapped, order, axis=1), axis=1)
stops = stop_time(best)
t_next = np.hstack([t_sorted[:, 1:], np.full((runs, 1), np.inf)])
last = (stops <= t_next).argmax(axis=1)
row = np.arange(runs)
md_time = np.maximum(t_sorted[row, last], stops[row, last]).mean()
wrong = np.mean(best[row, last] > low_time * (1 + 1e-12))
assert wrong <= 8 * delta
boost = low_time.mean() / md_time

# Stress case: one unseen path with the smallest prefactor, barrier scanned.
unit_times = rng.exponential(1.0, 200000)


def worst_miss(t_end):
    worst = 0.0
    for E in np.linspace(E_star - 0.12, E_star + 0.12, 49):
        t = unit_times / (nu_min * np.exp(-beta_high * E))
        missed = (t > t_end) & (t * np.exp(E * d_beta) < s_typ)
        worst = max(worst, missed.mean())
    return worst


miss_full, miss_half = worst_miss(t_stop), worst_miss(t_stop / 2)
assert 0 < miss_full < delta < miss_half


# Quantum correction: level sums and transmission through a parabolic barrier.
def quantum_factor(T):
    beta = 1 / (kB * T)

    def level_ratio(omega):
        x = beta * hbar * omega
        total = x * np.exp(-x * (np.arange(2000) + 0.5)).sum()
        assert abs(total * np.sinh(x / 2) / (x / 2) - 1) < 1e-8
        return total

    def integrand(e):
        return beta * np.exp(-beta * e) * expit(2 * np.pi * e / (hbar * omega_bar))

    tunnel = (quad(integrand, -0.2, 0.0, epsabs=1e-11, limit=200)[0]
              + quad(integrand, 0.0, 0.2, epsabs=1e-11, limit=200)[0]
              + quad(integrand, 0.2, 1.5, epsabs=1e-11, limit=200)[0])
    xb = beta * hbar * omega_bar
    assert abs(tunnel / ((xb / 2) / np.sin(xb / 2)) - 1) < 1e-5
    return (level_ratio(omega_sad) * tunnel
            / (level_ratio(omega_min[0]) * level_ratio(omega_min[1])))


quantum_low, quantum_high = quantum_factor(T_low), quantum_factor(T_high)
barrier_error = 0.05
error_factor = np.exp(barrier_error * d_beta)
expansion, strain_slope = 1.7e-5, 1.0
barrier_shift = expansion * (T_high - T_low) * strain_slope
expansion_factor = np.exp(beta_high * barrier_shift)
flux_ml, patch_sites = 0.01, 100
arrivals = flux_ml * patch_sites / K_low

print(f"Adatom mass: {mass_u:.1f} u; site spacing: {a:.2f} angstrom")
print(f"Hop barrier E: {E_hop:.2f} eV; coupling C: {C:.2f} eV")
print(f"Low and high temperature: {T_low:.0f} K, {T_high:.0f} K")
print(f"1/kT low, high: {beta_low:.3f}, {beta_high:.3f} 1/eV")
print(f"Difference of 1/kT: {d_beta:.3f} 1/eV")
print(f"Basin frequency omega/2pi: {omega_min[0]/(2*np.pi):.3f} THz")
print(f"Saddle transverse omega/2pi: {omega_sad/(2*np.pi):.3f} THz")
print(f"Hop prefactor per direction: {nu_hop*1e12:.3e} 1/s")
print(f"Hop rate per direction, low T: {k_low[0]:.3e} 1/s")
print(f"Hop rate per direction, high T: {k_high[0]:.3e} 1/s")
print(f"Hop time-mapping factor: {map_hop:.4e}")
print(f"Flux/harmonic rate, low T: {anharmonic_ratio(T_low):.4f}")
print(f"Flux/harmonic rate, high T: {anharmonic_ratio(T_high):.4f}")
print(f"Flux mapping / harmonic mapping: {flux_map/map_hop:.4f}")
print(f"Harmonic error at 75 K, 150 K: {err_75:.5f}, {err_150:.5f}")
print(f"Langevin friction: {friction:.1f} 1/ps; walkers: {walkers}")
print(f"Langevin temperatures: {T_cool:.0f} K, {T_hot:.0f} K")
print(f"Langevin escapes counted: {count_cool}, {count_hot}")
print(f"Langevin rates: {rate_cool:.3e}, {rate_hot:.3e} 1/ps")
print(f"Langevin rate ratio: {dyn_ratio:.2f} +- {dyn_error:.2f} (1 sigma)")
print(f"Harmonic mapping for that pair: {dyn_map:.2f}")
print(f"Langevin / harmonic total rate at 700 K: {dyn_tst:.3f}")
print(f"Survival over first {t_mem:.0f} ps at 1000 K: {surv_one:.3f}")
print(f"Survival over next {t_mem:.0f} ps, given first: {surv_next:.3f}")
print(f"Exchange barrier: {E_ex:.2f} eV; prefactor: {nu_ex:.1e} 1/s")
print(f"Exchange rate per path, low T: {k_low[4]:.3e} 1/s")
print(f"Exchange rate per path, high T: {k_high[4]:.3e} 1/s")
print(f"Exchange time-mapping factor: {np.exp(E_ex*d_beta):.4e}")
print(f"Total rate low, high: {K_low:.3e}, {K_high:.3e} 1/s")
print(f"Mean low-T wait, rate sum: {1e6/K_low:.3f} microseconds")
print(f"Mean low-T wait, TAD runs: {1e6*low_time.mean():.3f} microseconds")
print(f"Number of TAD runs: {runs}")
print(f"Exchange share low T, rate sum: {100*share_low:.3f} %")
print(f"Exchange share low T, TAD runs: {100*share_tad:.3f} %")
print(f"Exchange share high T, rate sum: {100*share_high:.2f} %")
print(f"Exchange share, first-escape shortcut: {100*share_naive:.2f} %")
print(f"Mean wait, shortcut runs: {1e6*naive_time:.1f} microseconds")
print(f"Mean wait, shortcut formula: {1e6*naive_formula:.1f} microseconds")
print(f"Prefactor bound: {nu_min:.1e} 1/s; delta: {delta:.2f}; L: {L:.4f}")
print(f"Stop time for s = mean wait: {1e9*t_stop:.3f} ns")
print(f"Highest barrier able to win then: {E_star:.4f} eV")
print(f"Mean high-T run time with stopping: {1e9*md_time:.3f} ns")
print(f"Mean low-T wait / mean run time: {boost:.0f}")
print(f"Runs with a wrong winner after stopping: {100*wrong:.3f} %")
print(f"Stress case, worst miss chance: {miss_full:.4f}")
print(f"Stress case, stop time halved: {miss_half:.4f}")
print(f"Quantum/classical hop rate, low T: {quantum_low:.4f}")
print(f"Quantum/classical hop rate, high T: {quantum_high:.4f}")
print(f"Barrier error: {barrier_error:.2f} eV; time factor: {error_factor:.3f}")
print(f"Assumed linear expansion: {expansion:.1e} 1/K")
print(f"Assumed barrier slope: {strain_slope:.1f} eV per unit strain")
print(f"Barrier shift of expanded hot cell: {barrier_shift:.4f} eV")
print(f"Time factor from that shift, if mapped with the unshifted barrier: {expansion_factor:.3f}")
print(f"Assumed deposition: {flux_ml:.2f} monolayer/s; patch: {patch_sites} sites")
print(f"Arrivals on patch per mean wait: {arrivals:.2e}")
print("finished without a failed check")
```

Output:

```
Adatom mass: 63.5 u; site spacing: 2.56 angstrom
Hop barrier E: 0.50 eV; coupling C: 0.10 eV
Low and high temperature: 300 K, 600 K
1/kT low, high: 38.682, 19.341 1/eV
Difference of 1/kT: 19.341 1/eV
Basin frequency omega/2pi: 2.408 THz
Saddle transverse omega/2pi: 3.230 THz
Hop prefactor per direction: 1.794e+12 1/s
Hop rate per direction, low T: 7.150e+03 1/s
Hop rate per direction, high T: 1.133e+08 1/s
Hop time-mapping factor: 1.5842e+04
Flux/harmonic rate, low T: 0.9906
Flux/harmonic rate, high T: 0.9783
Flux mapping / harmonic mapping: 0.9876
Harmonic error at 75 K, 150 K: -0.00215, -0.00442
Langevin friction: 3.0 1/ps; walkers: 2000
Langevin temperatures: 700 K, 1000 K
Langevin escapes counted: 1164, 3724
Langevin rates: 1.455e-03, 1.552e-02 1/ps
Langevin rate ratio: 10.66 +- 0.36 (1 sigma)
Harmonic mapping for that pair: 12.02
Langevin / harmonic total rate at 700 K: 0.807
Survival over first 40 ps at 1000 K: 0.520
Survival over next 40 ps, given first: 0.546
Exchange barrier: 0.70 eV; prefactor: 2.0e+13 1/s
Exchange rate per path, low T: 3.480e+01 1/s
Exchange rate per path, high T: 2.638e+07 1/s
Exchange time-mapping factor: 7.5813e+05
Total rate low, high: 2.874e+04, 5.586e+08 1/s
Mean low-T wait, rate sum: 34.796 microseconds
Mean low-T wait, TAD runs: 35.273 microseconds
Number of TAD runs: 20000
Exchange share low T, rate sum: 0.484 %
Exchange share low T, TAD runs: 0.360 %
Exchange share high T, rate sum: 18.89 %
Exchange share, first-escape shortcut: 19.00 %
Mean wait, shortcut runs: 282.5 microseconds
Mean wait, shortcut formula: 279.4 microseconds
Prefactor bound: 1.0e+12 1/s; delta: 0.05; L: 2.9957
Stop time for s = mean wait: 10.210 ns
Highest barrier able to win then: 0.4206 eV
Mean high-T run time with stopping: 9.116 ns
Mean low-T wait / mean run time: 3869
Runs with a wrong winner after stopping: 0.000 %
Stress case, worst miss chance: 0.0144
Stress case, stop time halved: 0.1726
Quantum/classical hop rate, low T: 1.0075
Quantum/classical hop rate, high T: 1.0019
Barrier error: 0.05 eV; time factor: 2.630
Assumed linear expansion: 1.7e-05 1/K
Assumed barrier slope: 1.0 eV per unit strain
Barrier shift of expanded hot cell: 0.0051 eV
Time factor from that shift, if mapped with the unshifted barrier: 1.104
Assumed deposition: 0.01 monolayer/s; patch: 100 sites
Arrivals on patch per mean wait: 3.48e-05
finished without a failed check
```
